# Building a translation-invariant phonon basis for the one-dimensional Holstein polaron: verification in Python

```python
# RESULT UNDER TEST: the zero-momentum ground energy of the infinite 1D Holstein
# polaron is -2.46968 for t = omega = g = 1, from a basis made by applying H.
# H = -t sum(c+_j c_j+1 + h.c.) - g sum n_j (b_j + b+_j) + omega sum b+_j b_j
# t: hopping, g: coupling energy, omega: phonon energy (hbar = 1).
# A basis state is the phonon pattern relative to the electron, stored as an
# integer with 5 bits per site; level = number of applications of H needed.
from itertools import combinations_with_replacement
from math import comb, exp, sqrt
import numpy as np
import scipy.sparse as sp
from scipy.sparse.linalg import eigsh
from scipy.stats import poisson
from scipy import constants as const

BITS, CENTRE, NMAX = 5, 20, 16
SHIFT = BITS * CENTRE
ONE = 1 << SHIFT                      # one phonon on the electron site


def generate(nmax):
    """States in order of first appearance, and cumulative basis sizes."""
    index, states, frontier, sizes = {0: 0}, [0], [0], [1]
    for _ in range(nmax):
        new = []
        for s in frontier:
            images = [s << BITS, s >> BITS, s + ONE]
            if (s >> SHIFT) & 31:
                images.append(s - ONE)
            for image in images:
                if image not in index:
                    index[image] = len(states)
                    states.append(image)
                    new.append(image)
        frontier = new
        sizes.append(len(states))
    return index, states, sizes


def phonon_total(s):
    total = 0
    while s:
        total += s & 31
        s >>= BITS
    return total


def matrices(index, states):
    """Hopping, coupling and phonon-number matrices for unit parameters."""
    hr, hc, cr, cc, cv = [], [], [], [], []
    for i, s in enumerate(states):
        j = index.get(s << BITS)
        if j is not None:
            hr.append(j)
            hc.append(i)
        j = index.get(s + ONE)
        if j is not None:
            cr.append(j)
            cc.append(i)
            cv.append(-sqrt(((s >> SHIFT) & 31) + 1))
    n = len(states)
    hop = sp.csr_matrix((-np.ones(len(hr)), (hr, hc)), shape=(n, n))
    cou = sp.csr_matrix((cv, (cr, cc)), shape=(n, n))
    number = np.array([phonon_total(s) for s in states], dtype=float)
    return (hop + hop.T).tocsr(), (cou + cou.T).tocsr(), number


def ground(h, guess):
    if h.shape[0] < 300:
        val, vec = np.linalg.eigh(h.toarray())
        return val[0], vec[:, 0]
    val, vec = eigsh(h, k=1, which='SA', v0=guess, tol=1e-12)
    return val[0], vec[:, 0]


def padded(v, n):
    out = np.zeros(n)
    out[:len(v)] = v
    return out


def walk_level(positions):
    """Phonons plus shortest walk over their sites that ends at the electron."""
    a = min((0,) + positions)
    b = max((0,) + positions)
    return len(positions) + (b - a) + min(-a, b)


def counted_size(n):
    """Dimension from binomials, without generating any state."""
    total = 1 + n
    for b in range(1, n):
        total += 2 * sum(comb(m - 1 + b, b) for m in range(1, n - b + 1))
    for p in range(1, n):
        for q in range(1, n):
            room = n - p - q - min(p, q)
            total += sum(comb(m - 2 + p + q, p + q) for m in range(2, room + 1))
    return total


def patterns(sites, most):
    if sites == 0:
        yield ()
        return
    for first in range(most + 1):
        for rest in patterns(sites - 1, most - first):
            yield (first,) + rest


def ring_polaron(length, most, dip=0.0):
    """Ring with explicit electron positions; t = omega = g = 1.
    dip lowers the energy of one site."""
    conf = list(patterns(length, most))
    where = {c: i for i, c in enumerate(conf)}
    dim = len(conf)
    number = np.array([sum(c) for c in conf], dtype=float)
    blocks = []
    for j in range(length):
        r, c, v = [], [], []
        for i, occ in enumerate(conf):
            if number[i] < most:
                r.append(where[occ[:j] + (occ[j] + 1,) + occ[j + 1:]])
                c.append(i)
                v.append(-sqrt(occ[j] + 1))
        create = sp.csr_matrix((v, (r, c)), shape=(dim, dim))
        site_energy = -dip if j == 0 else 0.0
        blocks.append(create + create.T + sp.diags(number + site_energy))
    step = np.roll(np.eye(length), 1, axis=0)
    h = sp.block_diag(blocks, format='csr')
    h = (h + sp.kron(sp.csr_matrix(-(step + step.T)), sp.identity(dim))).tocsr()
    start = np.zeros((length, dim))
    start[:, 0] = 1.0
    energy, vec = ground(h, start.ravel())
    prob = vec.reshape(length, dim) ** 2
    return energy, float((prob @ number).sum()), float(prob[:, 0].sum())


# ---- basis: membership and size ----
index, states, sizes = generate(NMAX)
wanted = set()
for m in range(7):
    for pos in combinations_with_replacement(range(-6, 7), m):
        if walk_level(pos) <= 6:
            wanted.add(sum(1 << (BITS * (CENTRE + x)) for x in pos))
assert wanted == set(states[:sizes[6]])
assert all(counted_size(n) == sizes[n] for n in range(NMAX + 1))
growth = counted_size(60) / 2 ** 60
assert abs(growth - 3) < 0.03

# ---- energies in the nested spaces ----
t = omega = g = 1.0
hop, cou, number = matrices(index, states)
H = (t * hop + g * cou + omega * sp.diags(number)).tocsr()
energies, residuals = [], []
vec = np.array([1.0])
for n in range(NMAX + 1):
    d = sizes[n]
    e, vec = ground(H[:d, :d], padded(vec, d))
    energies.append(e)
    if n < NMAX:
        full = padded(vec, sizes[-1])
        residuals.append(float(np.sum((H @ full - e * full) ** 2)))
E = energies[-1]
mean_phonons = float(vec ** 2 @ number)
weight = float(vec[0] ** 2)
assert all(energies[n + 1] <= energies[n] + 1e-10 for n in range(NMAX))
two_state = (omega - 2 * t) / 2 - sqrt(((omega + 2 * t) / 2) ** 2 + g ** 2)
assert abs(energies[1] - two_state) < 1e-12
assert abs(E + 2.46968) < 5e-6

# ---- conditional lower bounds from the residual ----
d12 = sizes[12]
rng = np.random.default_rng(1)
low_two = eigsh(H[:d12, :d12], k=2, which='SA', ncv=50, tol=1e-9,
                v0=rng.normal(size=d12), return_eigenvectors=False)
second = float(max(low_two))
mu = min(E + omega, second)
lower = [energies[n] - residuals[n] / (mu - energies[n]) for n in range(NMAX)]
assert all(x <= E + 1e-10 for x in lower)

# ---- limits: weak coupling and no hopping ----
g_weak = 0.05
Hw = (hop + g_weak * cou + sp.diags(number)).tocsr()[:d12, :d12]
e_weak, _ = ground(Hw, padded(np.array([1.0]), d12))
shift_formula = -g_weak ** 2 / sqrt((2 * t + omega) ** 2 - 4 * t ** 2)
assert abs((e_weak + 2 * t) / shift_formula - 1) < 0.01
second_order = -2 * t - g ** 2 / sqrt((2 * t + omega) ** 2 - 4 * t ** 2)
onsite = [index[k * ONE] for k in range(NMAX + 1)]
C0 = cou[onsite][:, onsite].toarray()
N0 = np.diag(number[onsite])
assert abs(np.linalg.eigvalsh(g * C0 + omega * N0)[0] + g ** 2 / omega) < 1e-9

# ---- independent road: ring with explicit electron positions ----
ring6 = ring_polaron(6, 7)
ring10 = ring_polaron(10, 7)
assert abs(ring10[0] - E) < 1e-4
assert abs(ring10[0] - E) < abs(ring6[0] - E)
assert abs(ring10[1] - mean_phonons) < 2e-3
assert abs(ring10[2] - weight) < 2e-3

# ---- scale in meV and neglected effects ----
unit = 50.0                            # meV, for t, g and the phonon energy
temperature = 300.0
kT = const.k * temperature / const.e * 1000
bose = 1 / (exp(unit / kT) - 1)
dip_meV = 50.0
ring_dip = ring_polaron(10, 7, dip_meV / unit)
dip_gain = (ring10[0] - ring_dip[0]) * unit
assert 0 < dip_gain < dip_meV
relax_meV = 500.0
mean_deep = relax_meV / unit
e_deep = np.linalg.eigvalsh(sqrt(mean_deep) * C0 + N0)[0]
shortfall = (e_deep + mean_deep) * unit
assert shortfall > 0

print(f"t = {t}, omega = {omega}, g = {g} (energies in units of t)")
print("N, basis size, E_N, conditional lower bound:")
for n in range(NMAX):
    print(f"{n:3d} {sizes[n]:7d} {energies[n]:.9f} {lower[n]:.9f}")
print(f"{NMAX:3d} {sizes[NMAX]:7d} {E:.9f}")
print(f"last energy drop E_15 - E_16 = {energies[-2] - E:.2e} t")
print(f"previous drop E_14 - E_15 = {energies[-3] - energies[-2]:.2e} t")
print(f"residual squared at N = 15: {residuals[-1]:.2e} t^2")
print(f"basis size / 2^N at N = 60: {growth:.4f}")
print(f"second level at N = 12: {second:.5f} t")
print(f"one-phonon threshold E + omega: {E + omega:.5f} t")
print(f"mean phonon number: {mean_phonons:.5f}")
print(f"zero-phonon weight: {weight:.5f}")
print(f"second-order energy at g = 1: {second_order:.5f} t")
print(f"weak coupling g = {g_weak}: shift {e_weak + 2 * t:.6e} t")
print(f"weak coupling formula: shift {shift_formula:.6e} t")
print(f"ring of 6, up to 7 phonons: E = {ring6[0]:.7f} t")
print(f"ring of 10, up to 7 phonons: E = {ring10[0]:.7f} t")
print(f"ring of 10: mean phonon number {ring10[1]:.5f}")
print(f"ring of 10: zero-phonon weight {ring10[2]:.5f}")
print(f"chosen scale t = g = phonon energy = {unit:.1f} meV")
print(f"polaron energy E = {E * unit:.3f} meV")
print(f"gain below bare band bottom = {(-2 * t - E) * unit:.3f} meV")
print(f"kT at {temperature:.0f} K = {kT:.2f} meV")
print(f"thermal phonons per site at {temperature:.0f} K = {bose:.4f}")
print(f"one site lowered by {dip_meV:.0f} meV: ring gain {dip_gain:.2f} meV")
print(f"deep trap: relaxation {relax_meV:.0f} meV, mean phonons {mean_deep:.1f}")
print(f"deep trap: weight above 16 phonons {poisson.sf(NMAX, mean_deep):.4f}")
print(f"deep trap: energy error of 16-phonon cutoff {shortfall:.3f} meV")
print("all assertions hold")
```

Running it gives:

```
t = 1.0, omega = 1.0, g = 1.0 (energies in units of t)
N, basis size, E_N, conditional lower bound:
  0       1 -2.000000000 -3.885670742
  1       2 -2.302775638 -2.705972223
  2       5 -2.419746088 -2.549091582
  3      12 -2.457683602 -2.495788387
  4      27 -2.467289544 -2.476371377
  5      59 -2.469283178 -2.471042889
  6     127 -2.469626650 -2.469912351
  7     270 -2.469677036 -2.469717776
  8     568 -2.469683760 -2.469689090
  9    1185 -2.469684607 -2.469685269
 10    2456 -2.469684710 -2.469684790
 11    5063 -2.469684722 -2.469684732
 12   10391 -2.469684724 -2.469684725
 13   21247 -2.469684724 -2.469684724
 14   43310 -2.469684724 -2.469684724
 15   88052 -2.469684724 -2.469684724
 16  178617 -2.469684724
last energy drop E_15 - E_16 = 3.62e-13 t
previous drop E_14 - E_15 = 2.92e-12 t
residual squared at N = 15: 2.25e-12 t^2
basis size / 2^N at N = 60: 2.9991
second level at N = 12: -1.45422 t
one-phonon threshold E + omega: -1.46968 t
mean phonon number: 0.31941
zero-phonon weight: 0.73844
second-order energy at g = 1: -2.44721 t
weak coupling g = 0.05: shift -1.118158e-03 t
weak coupling formula: shift -1.118034e-03 t
ring of 6, up to 7 phonons: E = -2.4714769 t
ring of 10, up to 7 phonons: E = -2.4697107 t
ring of 10: mean phonon number 0.31951
ring of 10: zero-phonon weight 0.73834
chosen scale t = g = phonon energy = 50.0 meV
polaron energy E = -123.484 meV
gain below bare band bottom = 23.484 meV
kT at 300 K = 25.85 meV
thermal phonons per site at 300 K = 0.1690
one site lowered by 50 meV: ring gain 16.73 meV
deep trap: relaxation 500 meV, mean phonons 10.0
deep trap: weight above 16 phonons 0.0270
deep trap: energy error of 16-phonon cutoff 4.190 meV
all assertions hold
```
